**Surface-induced lowering of the transition temperature in an in-plane polarised film**

The program tests the result $T_c=T_\infty-gk^2/a_0$, where $k$ is the root of $k\tan(kt/2)=1/\lambda$ below $\pi/t$. Here $t$ is the thickness, $\lambda$ the extrapolation length, $g$ the gradient coefficient, $a_0$ the temperature slope of the quadratic coefficient, and $T_\infty$ the transition temperature of a thick single-domain film at the same misfit. It asserts that the two lowest eigenvalues of the discretised energy agree with the even and odd roots for five ratios $\lambda/t$, and that the lowest one respects the derived bounds. It also asserts the positivity identity for a test profile, and the misfit formulas against a six-component elastic minimisation. A nonlinear solution is asserted to vanish 0.5 K above $T_c$ and to match the predicted amplitude within 2% at 0.5 K and 5 K below it. For a 5 nm film with $\lambda=3$ nm and rough barium titanate coefficients, the output shows a reduction of 15.7 K, from 566 K to 550 K. At fixed $\lambda$ the reduction is proportional to $g$, and the transverse coefficient that applies here may be several times smaller than the value used. The last lines size neglected effects, including an order-of-magnitude estimate of 0.5 K for thermal fluctuations.

## Numerical check

```python
"""
Result under test: a film |z| < t/2 with in-plane polarisation P(z) and energy per area
  F = int [a P^2/2 + b P^4/4 + g P'^2/2] dz + g/(2 lam) * (P(t/2)^2 + P(-t/2)^2),
  a = a0 (T - T_inf),  a0, b, g, lam > 0,
becomes polar at Tc = T_inf - g k^2/a0, where k is the root of
  k tan(k t/2) = 1/lam  in 0 < k < pi/t.
t: thickness, lam: extrapolation length, g: gradient coefficient,
T_inf: transition temperature of a thick single-domain film with the same misfit strain u,
Q11, Q12, Q44: electrostriction, s11, s12, s44: compliances (engineering shear).
Lengths in the film problem are in nm; material coefficients are in SI.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

# Rough typical coefficients in the regime of barium titanate
a0 = 6.6e5            # J m / (C^2 K)
T0 = 390.0            # K, unstrained crystal
g = 1.0e-10           # J m^3 / C^2
alpha11, alpha12 = -2.0e8, 3.2e8       # J m^5 / C^4, stress-free quartic terms
Q11, Q12, Q44 = 0.11, -0.045, 0.059    # m^4 / C^2
s11, s12, s44 = 8.3e-12, -2.7e-12, 9.2e-12   # 1/Pa
u = 0.005             # tensile misfit strain
t, lam = 5.0, 3.0     # nm
cell = 0.4            # nm
G = g / a0 * 1e18     # nm^2 K


def even_root(thick, ext):
    h = thick / (2 * ext)
    x = brentq(lambda y: y * np.sin(y) - h * np.cos(y), 0, np.pi / 2, xtol=1e-14)
    return 2 * x / thick


def odd_root(thick, ext):
    h = thick / (2 * ext)
    x = brentq(lambda y: y * np.cos(y) + h * np.sin(y), np.pi / 2, np.pi, xtol=1e-14)
    return 2 * x / thick


def stiffness(thick, ext, n):
    """Matrix of int P'^2 dz + (P_left^2 + P_right^2)/ext for piecewise linear P."""
    h = thick / n
    K = (np.diag(np.full(n + 1, 2 / h)) - np.diag(np.full(n, 1 / h), 1)
         - np.diag(np.full(n, 1 / h), -1))
    K[0, 0] = K[n, n] = 1 / h + 1 / ext
    return K, h


def energy_eigenvalues(thick, ext, n=300):
    """Two lowest values of the quadratic energy form, in 1/nm^2."""
    K, h = stiffness(thick, ext, n)
    M = (np.diag(np.full(n + 1, 4 * h / 6)) + np.diag(np.full(n, h / 6), 1)
         + np.diag(np.full(n, h / 6), -1))
    M[0, 0] = M[n, n] = 2 * h / 6
    return eigh(K, M, eigvals_only=True, subset_by_index=[0, 1])


# --- Misfit: full elastic minimisation against the closed formulas
S = np.zeros((6, 6))
S[:3, :3] = s12
S[range(3), range(3)] = s11
S[range(3, 6), range(3, 6)] = s44
C = np.linalg.inv(S)
fixed, free = [0, 1, 5], [2, 3, 4]


def clamped_energy(direction, p2):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    q = p2 * n**2
    spont = np.array([Q11 * q[0] + Q12 * (q[1] + q[2]),
                      Q11 * q[1] + Q12 * (q[0] + q[2]),
                      Q11 * q[2] + Q12 * (q[0] + q[1]),
                      Q44 * p2 * n[1] * n[2], Q44 * p2 * n[0] * n[2],
                      Q44 * p2 * n[0] * n[1]])
    d = np.zeros(6)
    d[fixed] = np.array([u, u, 0.0]) - spont[fixed]
    d[free] = -np.linalg.solve(C[np.ix_(free, free)], C[np.ix_(free, fixed)] @ d[fixed])
    return 0.5 * d @ C @ d


def elastic_shifts(direction):
    """Elastic additions to a and b, read from the energy as a polynomial in P^2."""
    x = np.array([0.0, 0.05, 0.10])
    c = np.polyfit(x, [clamped_energy(direction, v) for v in x], 2)
    return 2 * c[1], 4 * c[0]


q_sum, q_dif = Q11 + Q12, Q11 - Q12
slope = 2 * q_sum / ((s11 + s12) * a0)         # K per unit strain
T_inf = T0 + slope * u
T_out = T0 + 4 * u * Q12 / ((s11 + s12) * a0)
b110_free, b100_free = 2 * alpha11 + alpha12, 4 * alpha11
b = b110_free + q_sum**2 / (s11 + s12) + Q44**2 / (2 * s44)
b100 = b100_free + q_sum**2 / (s11 + s12) + q_dif**2 / (s11 - s12)
for direction, b_formula, b_free in (((1, 1, 0), b, b110_free), ((1, 0, 0), b100, b100_free)):
    da, db = elastic_shifts(direction)
    assert abs(-da / a0 - (T_inf - T0)) < 1e-5 * abs(T_inf - T0)
    assert abs(db - (b_formula - b_free)) < 1e-5 * abs(db)
assert abs(-elastic_shifts((0, 0, 1))[0] / a0 - (T_out - T0)) < 1e-5 * abs(T_out - T0)
assert 0 < b < b100 and T_out < T_inf

# --- Roots and bounds against eigenvalues of the energy itself
for ratio in (0.01, 0.1, 0.6, 3.0, 100.0):
    ext = ratio * t
    ev = energy_eigenvalues(t, ext)
    assert abs(ev[0] / even_root(t, ext)**2 - 1) < 1e-4   # mesh error (k h)^2/12
    assert abs(ev[1] / odd_root(t, ext)**2 - 1) < 1e-4
    assert (np.pi / (t + 2 * ext))**2 < ev[0] < min((np.pi / t)**2, 2 / (ext * t))
assert abs(energy_eigenvalues(t, 100 * t)[0] * 100 * t * t / 2 - 1) < 0.01
assert abs(energy_eigenvalues(t, 0.01 * t)[0] * (1.02 * t / np.pi)**2 - 1) < 0.01

k = even_root(t, lam)
dT = G * k**2
Tc = T_inf - dT
fem_dT = G * energy_eigenvalues(t, lam)[0]

# --- Positivity identity for a test function without symmetry
eta = np.polynomial.Polynomial([0.7, -0.4, 0.3, 0.05])
deta = eta.deriv()
half = t / 2
lhs = (quad(lambda z: deta(z)**2 - k**2 * eta(z)**2, -half, half)[0]
       + (eta(half)**2 + eta(-half)**2) / lam)


def w_prime(z):
    return (deta(z) * np.cos(k * z) + k * eta(z) * np.sin(k * z)) / np.cos(k * z)**2


rhs = quad(lambda z: (np.cos(k * z) * w_prime(z))**2, -half, half)[0]
assert rhs > 0 and abs(lhs - rhs) < 1e-8 * rhs


# --- Nonlinear equilibrium on both sides of Tc
def equilibrium(T, n=300):
    K, h = stiffness(t, lam, n)
    m = np.full(n + 1, h)
    m[0] = m[n] = h / 2
    A = a0 * (T - T_inf) / g * 1e-18
    B = b / g * 1e-18
    p = np.full(n + 1, 0.3)
    for _ in range(80):
        step = np.linalg.solve(K + np.diag(m * (A + 3 * B * p**2)),
                               K @ p + m * (A * p + B * p**3))
        p = p - step
        if np.max(np.abs(step)) < 1e-13:
            break
    return p


c2 = quad(lambda z: np.cos(k * z)**2, -half, half)[0]
c4 = quad(lambda z: np.cos(k * z)**4, -half, half)[0]


def amplitude(below):
    return np.sqrt(a0 * below * c2 / (b * c4))


assert np.max(np.abs(equilibrium(Tc + 0.5))) < 1e-9
for below in (0.5, 5.0):
    assert abs(equilibrium(Tc - below)[150] / amplitude(below) - 1) < 0.02
p_centre = equilibrium(Tc - 5.0)[150]

# --- Critical thickness at 300 K
k300 = np.sqrt((T_inf - 300.0) / G)
t_crit = 2 / k300 * np.arctan(1 / (k300 * lam))
assert abs(G * energy_eigenvalues(t_crit, lam)[0] / (T_inf - 300.0) - 1) < 1e-4

# --- Sizes of neglected effects
# expansion mismatch: the misfit strain itself changes with temperature
d_exp = -2e-6         # 1/K, substrate minus film, rough
T_self = brentq(lambda T: T0 + slope * (u + d_exp * (T - T_inf)) - dT - T, 0, 2000)
dT_exp = T_inf - T_self
assert abs(dT_exp - dT / (1 - slope * d_exp)) < 1e-6
# dislocations: misfit force balanced by the line tension of an edge dislocation
nu = -s12 / s11
h0 = cell / (8 * np.pi * (1 + nu) * u)
h_relax = brentq(lambda h: h - h0 * (np.log(h / cell) + 1), h0, 1000)
# flexoelectric coupling: free shear strain softens the gradient term; lambda is held fixed
flexo = 1.0           # V, rough
g_soft = g - flexo**2 * s44
schur = 1 / np.linalg.inv(np.array([[g * 1e10, -flexo], [-flexo, 1e-10 / s44]]))[0, 0]
assert abs(schur * 1e-10 / g_soft - 1) < 1e-9
dT_flexo = g_soft / a0 * 1e18 * k**2
# uncompensated lateral ends: field of two charged edges at the film centre
width = 100e-6        # m
eps_mean = (1 + 20) / 2
t_m = t * 1e-9
field_per_P = 2 * t_m / (np.pi * epsilon_0 * eps_mean * width)
direct = 2 * quad(lambda s: t_m * (width / 2) / ((width / 2)**2 + (s * t_m)**2),
                  -0.5, 0.5)[0] / (2 * np.pi * epsilon_0 * eps_mean)
assert abs(direct / field_per_P - 1) < 1e-6
dT_ends = field_per_P / a0
# thermal fluctuations of the softest mode, wavevectors q < 1/t, at threshold
D = t_m / (2 * epsilon_0 * eps_mean)
q_max = 1 / t_m
theta = np.arange(40000) * 2 * np.pi / 40000
numeric = np.mean(1 / (g * q_max**2 + D * q_max * np.cos(theta)**2))
closed = 1 / np.sqrt(g * q_max**2 * (g * q_max**2 + D * q_max))
assert abs(numeric / closed - 1) < 1e-6
# with q = q_max s^2 the integrand is smooth at small q
integral = quad(lambda s: 2 * np.sqrt(q_max) / np.sqrt(g * (g * q_max * s**2 + D)), 0, 1)[0]
P2_thermal = k_boltzmann * Tc / (2 * np.pi * t_m) * integral
dT_fluct = 3 * b * P2_thermal / a0

print("INPUTS (rough typical values)")
print(f"a0 = {a0:.2e} J m/(C^2 K), T0 = {T0:.0f} K, g = {g:.1e} J m^3/C^2")
print(f"alpha11 = {alpha11:.1e}, alpha12 = {alpha12:.1e} J m^5/C^4")
print(f"Q11 = {Q11}, Q12 = {Q12}, Q44 = {Q44} m^4/C^2")
print(f"s11 = {s11:.1e}, s12 = {s12:.1e}, s44 = {s44:.1e} 1/Pa")
print(f"misfit u = {100*u:.2f} %, t = {t:.1f} nm, lambda = {lam:.1f} nm")
print("MISFIT")
print(f"shift T_inf - T0 = {T_inf-T0:.1f} K, T_inf = {T_inf:.1f} K")
print(f"out-of-plane threshold, thick film = {T_out:.1f} K")
print(f"b free [110] = {b110_free:.2e}, clamped = {b:.3e} J m^5/C^4")
print(f"b free [100] = {b100_free:.2e}, clamped = {b100:.3e} J m^5/C^4")
print("FILM")
print(f"g/a0 = {G:.1f} nm^2 K, t/(2 lambda) = {t/(2*lam):.4f}")
print(f"k t/2 = {k*t/2:.4f}, k = {k:.4f} 1/nm")
print(f"lowest odd root k = {odd_root(t, lam):.4f} 1/nm")
print(f"reduction from root = {dT:.3f} K, from energy matrix = {fem_dT:.3f} K")
print(f"Tc = {Tc:.1f} K = {Tc-273.15:.1f} deg C")
print(f"surface/centre polarisation = {np.cos(k*t/2):.3f}")
print(f"centre P 5 K below Tc: formula {100*amplitude(5.0):.2f} uC/cm2")
print(f"centre P 5 K below Tc: full solution {100*p_centre:.2f} uC/cm2")
print("REDUCTION IN K: exact, pi^2 g/(a0 (t+2 lambda)^2), 2g/(a0 lambda t)")
for tt in (2.0, 3.0, 5.0, 10.0, 20.0):
    print(f"t = {tt:4.1f} nm, lambda = {lam:.0f} nm: {G*even_root(tt, lam)**2:7.2f}"
          f" {G*(np.pi/(tt+2*lam))**2:7.2f} {2*G/(lam*tt):7.2f}")
for ll in (0.5, 30.0):
    print(f"t = {t:4.1f} nm, lambda = {ll:.1f} nm: {G*even_root(t, ll)**2:7.2f}"
          f" {G*(np.pi/(t+2*ll))**2:7.2f} {2*G/(ll*t):7.2f}")
print(f"critical thickness at 300 K = {t_crit:.2f} nm (cell {cell} nm)")
print("NEGLECTED EFFECTS")
print(f"Tc change per 0.01 % misfit = {slope*1e-4:.2f} K")
print(f"reduction with expansion mismatch {d_exp:.0e} 1/K = {dT_exp:.2f} K")
print(f"thickness for misfit relaxation = {h_relax:.1f} nm")
print(f"reduction at fixed lambda with flexoelectric coupling {flexo:.0f} V = {dT_flexo:.2f} K")
print(f"open lateral ends, central field of uniform P as a temperature, width {width*1e6:.0f} um, mean permittivity {eps_mean}:"
      f" {dT_ends:.2f} K")
print(f"reduction if t is one cell less = {G*even_root(t-cell, lam)**2:.2f} K")
print(f"thermal fluctuations, order of magnitude = {dT_fluct:.1f} K")
print("checks complete")
```

Printed output:

```
INPUTS (rough typical values)
a0 = 6.60e+05 J m/(C^2 K), T0 = 390 K, g = 1.0e-10 J m^3/C^2
alpha11 = -2.0e+08, alpha12 = 3.2e+08 J m^5/C^4
Q11 = 0.11, Q12 = -0.045, Q44 = 0.059 m^4/C^2
s11 = 8.3e-12, s12 = -2.7e-12, s44 = 9.2e-12 1/Pa
misfit u = 0.50 %, t = 5.0 nm, lambda = 3.0 nm
MISFIT
shift T_inf - T0 = 175.9 K, T_inf = 565.9 K
out-of-plane threshold, thick film = 146.5 K
b free [110] = -8.00e+07, clamped = 8.636e+08 J m^5/C^4
b free [100] = -8.00e+08, clamped = 2.139e+09 J m^5/C^4
FILM
g/a0 = 151.5 nm^2 K, t/(2 lambda) = 0.8333
k t/2 = 0.8036, k = 0.3214 1/nm
lowest odd root k = 0.7883 1/nm
reduction from root = 15.654 K, from energy matrix = 15.654 K
Tc = 550.2 K = 277.1 deg C
surface/centre polarisation = 0.694
centre P 5 K below Tc: formula 6.73 uC/cm2
centre P 5 K below Tc: full solution 6.72 uC/cm2
REDUCTION IN K: exact, pi^2 g/(a0 (t+2 lambda)^2), 2g/(a0 lambda t)
t =  2.0 nm, lambda = 3 nm:   45.36   23.37   50.51
t =  3.0 nm, lambda = 3 nm:   28.74   18.46   33.67
t =  5.0 nm, lambda = 3 nm:   15.65   12.36   20.20
t = 10.0 nm, lambda = 3 nm:    6.32    5.84   10.10
t = 20.0 nm, lambda = 3 nm:    2.25    2.21    5.05
t =  5.0 nm, lambda = 0.5 nm:   41.85   41.54  121.21
t =  5.0 nm, lambda = 30.0 nm:    1.97    0.35    2.02
critical thickness at 300 K = 0.37 nm (cell 0.4 nm)
NEGLECTED EFFECTS
Tc change per 0.01 % misfit = 3.52 K
reduction with expansion mismatch -2e-06 1/K = 14.63 K
thickness for misfit relaxation = 10.2 nm
reduction at fixed lambda with flexoelectric coupling 1 V = 14.21 K
open lateral ends, central field of uniform P as a temperature, width 100 um, mean permittivity 10.5: 0.52 K
reduction if t is one cell less = 17.34 K
thermal fluctuations, order of magnitude = 0.5 K
checks complete
```
